\section*{Spin splitting linear in wavevector from the polar axis of wurtzite}

\textbf{Q:} I measure magnetotransport on n-type GaN. I am told that its conduction electrons have spin-split bands even in the bulk, with no magnet switched on. I thought time reversal kept the two spins degenerate.

\textbf{A:} Time reversal alone does less than that. It reverses both the wavevector $\mathbf k$ and the spin, so it gives
\begin{equation}
E(\mathbf k,\uparrow)=E(-\mathbf k,\downarrow).
\end{equation}
This pairs states at opposite wavevectors. To compare two spins at the same $\mathbf k$ you also need inversion, which reverses $\mathbf k$ and leaves spin alone, so that $E(-\mathbf k,\downarrow)=E(\mathbf k,\downarrow)$. Wurtzite has no inversion centre, so the second step is missing. At $\mathbf k=0$ the pair is still degenerate, because there $\mathbf k=-\mathbf k$.

\textbf{Q:} That permits some splitting. Why should it begin at first order in $\mathbf k$?

\textbf{A:} We write down every first-order term and see what the crystal leaves. Take the conduction band at $\Gamma$, whose orbital state is s-like and non-degenerate. A symmetry operation multiplies this state by a phase, which cancels between bra and ket. That includes the phases from the half-lattice translations in the screw and glide operations, so only the crystal class $C_{6v}$ matters. With Pauli matrices $\sigma_j$, the candidates are
\begin{equation}
H_1=\sum_{ij}A_{ij}\,k_i\sigma_j ,\qquad A_{ij}\ \text{real}.
\end{equation}
Each product $k_i\sigma_j$ is even under time reversal. A term $k_i$ without spin is odd and is forbidden; so is $\sigma_j$ without $\mathbf k$, which would need a magnetic field.

An operation $R$ sends $\mathbf k\to R\mathbf k$. Spin is an axial vector, so $\boldsymbol\sigma\to\det(R)\,R\boldsymbol\sigma$. Invariance of $H_1$ therefore requires
\begin{equation}
A=\det(R)\,R\,A\,R^{T}. \label{eq:inv}
\end{equation}
Let $z$ lie along the polar axis $\hat{\mathbf c}$, pointing from cation to anion along the axial bond. Half a turn about $z$ reverses $x$ and $y$ but not $z$, so $A_{xz},A_{yz},A_{zx},A_{zy}$ change sign and must vanish. The sixfold rotation requires the remaining $2\times2$ block to commute with a rotation in the plane, and hence with its generator $J$:
\begin{equation}
\begin{pmatrix}p&q\\ s&t\end{pmatrix}
\begin{pmatrix}0&-1\\ 1&0\end{pmatrix}
=\begin{pmatrix}q&-p\\ t&-s\end{pmatrix},\qquad
\begin{pmatrix}0&-1\\ 1&0\end{pmatrix}
\begin{pmatrix}p&q\\ s&t\end{pmatrix}
=\begin{pmatrix}-s&-t\\ p&q\end{pmatrix}.
\end{equation}
Equality gives $q=-s$ and $t=p$. Rotations thus leave three constants:
\begin{equation}
H_1=p(k_x\sigma_x+k_y\sigma_y)+s(k_y\sigma_x-k_x\sigma_y)+A_{zz}k_z\sigma_z .
\end{equation}
Now apply the vertical mirror $x\to-x$. It takes $(k_x,k_y,k_z)$ to $(-k_x,k_y,k_z)$ and, because its determinant is $-1$, $(\sigma_x,\sigma_y,\sigma_z)$ to $(\sigma_x,-\sigma_y,-\sigma_z)$. The products $k_x\sigma_x$, $k_y\sigma_y$ and $k_z\sigma_z$ change sign; $k_y\sigma_x$ and $k_x\sigma_y$ do not. Hence $p=A_{zz}=0$. Calling the survivor $\alpha=s$,
\begin{equation}
H_1=\alpha(\sigma_xk_y-\sigma_yk_x)=\alpha\,\hat{\mathbf c}\cdot(\boldsymbol\sigma\times\mathbf k). \label{eq:h1}
\end{equation}
The polar axis supplies the fixed vector that turns $\boldsymbol\sigma\times\mathbf k$ into a scalar.

\textbf{Q:} What does this do to the energies?

\textbf{A:} Square it. The cross terms contain $\sigma_x\sigma_y+\sigma_y\sigma_x=0$, so
\begin{equation}
H_1^2=\alpha^2(k_x^2+k_y^2)=\alpha^2k_\parallel^2 .
\end{equation}
Since $H_1$ has zero trace, its eigenvalues are $\pm|\alpha|k_\parallel$ and the splitting is $2|\alpha|k_\parallel$. The spins lie in the plane, perpendicular to $\mathbf k_\parallel$. For $\mathbf k$ along $c$ the splitting vanishes, and at every order in $k_z$: rotations about $c$ permit only $f(k_z)\sigma_z$, and the vertical mirror reverses its sign.

\textbf{Q:} Zinc blende also lacks inversion. Does it have the same term?

\textbf{A:} No. Its twofold rotations about the cube axes remove the off-diagonal $A_{ij}$, and the threefold rotations make the diagonal ones equal, leaving $p\,\mathbf k\cdot\boldsymbol\sigma$. For a mirror, Eq.~\eqref{eq:inv} then reads $p=-p$. The splitting must start at a higher order.

A polar axis is not the only route, though. The non-polar class $D_6$ has the sixfold rotations and a twofold axis along $x$, but no mirrors. That twofold axis changes the sign of $k_x\sigma_y$ and $k_y\sigma_x$, which removes $s$ and leaves $p$ and $A_{zz}$. So a threefold, fourfold or sixfold polar axis with vertical mirrors gives the particular form \eqref{eq:h1}; lack of inversion alone does not guarantee a linear term, and lack of polarity does not exclude one.

\section*{Where the coefficient comes from}

\textbf{Q:} Symmetry allows $\alpha$. What makes it non-zero?

\textbf{A:} Start from a spinless crystal with states $|n\rangle$ at $\Gamma$, and let $|s\rangle$ be the band edge. Add $W=\sum_ik_iV_i+\sum_j\Lambda_j\sigma_j$. Here $V_i=\partial H/\partial k_i$ at $\Gamma$, and $\Lambda_j$ is atomic orbital angular momentum (in units of $\hbar$) times the spin-orbit strength $\lambda$ of each atom. Both $V_i$ and $\Lambda_j$ are odd under time reversal, so their expectation values in the real state $|s\rangle$ vanish. In second order, the terms containing one $k_i$ and one $\sigma_j$ are
\begin{align}
A_{ij}&=\sum_{n\ne s}\frac{\langle s|V_i|n\rangle\langle n|\Lambda_j|s\rangle+\langle s|\Lambda_j|n\rangle\langle n|V_i|s\rangle}{E_s-E_n}\nonumber\\
&=2\,\mathrm{Re}\sum_{n\ne s}\frac{\langle s|V_i|n\rangle\langle n|\Lambda_j|s\rangle}{E_s-E_n}.
\label{eq:pt}
\end{align}
The second line holds because the two products are complex conjugates.

A pure s orbital has no angular momentum, so it gives nothing. Along a polar axis, however, $s$ and $p_z$ have the same symmetry and can mix. Then
\begin{equation}
L_x|p_z\rangle=-i|p_y\rangle,\qquad L_y|p_z\rangle=+i|p_x\rangle ,
\end{equation}
and $V_y$ or $V_x$ leads back to $s$. The first path gives $A_{yx}$, the second $A_{xy}$, and the opposite signs are those of the cross product.

\textbf{Q:} Can you show that in an actual lattice?

\textbf{A:} Yes, in a tight-binding crystal with one s and three p orbitals on each atom and hopping between nearest neighbours. The parameters are round numbers, not those of a material. The bond length is 0.195 nm. The hoppings $ss$, $sp$, $pp\sigma$ and $pp\pi$ are $-1.5$, 2.8, 4.4 and $-1.2$ eV. The levels $(E_s,E_p)$ are $(2.5,8)$ eV on the cation and $(-12,0)$ eV on the anion, with $\lambda=0.04$ and 0.01 eV respectively.

Each cation has one axial bond with direction cosine $u_z=1$ and three basal bonds with $u_z=-1/3$. Let all axial hoppings be $\rho$ times the basal ones. At $\Gamma$ the band-edge state has equal amplitudes on equivalent atoms, so its coupling from cation $s$ to anion $p_z$ is
\begin{equation}
V_{sp}\left[\rho-3\cdot\tfrac13\right]=V_{sp}(\rho-1).
\end{equation}
The coupling from anion $s$ to cation $p_z$ has the same size. For $\rho=1$ both vanish: the state is pure s, spin-orbit coupling does not touch it, and $\alpha=0$ in this model although symmetry permits it. Wurtzite does not require $\rho=1$, because no operation exchanges axial and basal bonds.

With $\rho=0.95$ the coupling is $2.8\times(-0.05)=-0.14$ eV, and the $p_z$ weight in the band edge is only $8.6\times10^{-4}$. Diagonalizing the crystal Hamiltonian with spin-orbit coupling at $\Gamma$, and projecting $V_i$ on the band-edge doublet, gives $A_{yx}=-A_{xy}=-0.0979$ meV\,nm; the other components are zero to the digits computed. Equation~\eqref{eq:pt} gives the same value to three digits. Reversing the crystal's polarity in fixed axes gives $+0.0979$ meV\,nm. Moving $\rho$ from 0.999 to 0.998 doubles $\alpha$, as expected from a mixing amplitude proportional to $\rho-1$.

\textbf{Q:} Then is it the stacking or the polarity that matters?

\textbf{A:} In this model, with ideal bond angles and nearest neighbours only, neither is enough alone: the axial hopping must differ from the basal ones. In a real crystal, non-ideal angles or coupling to farther neighbours can also mix $p_z$ into the band edge, so equal bonds need not make $\alpha$ vanish. With the geometry of GaN ($a=0.3189$ nm, $c=0.5185$ nm, $u=0.377$) and hoppings scaled as $d^{-2}$, $\rho$ is 0.994 and the basal sum is 0.982 instead of 1; the angle then outweighs the hopping inequality and the model gives $\alpha=+0.024$ meV\,nm, far below the value used for GaN in the next section. The model shows a route to a non-zero $\alpha$, not its sign or size in GaN. In the ideal-angle model, wurtzite with $\rho=1$ still belongs to a polar class, yet has $\alpha=0$. To test the stacking, I built zinc blende from the same atoms and bonds. With four equal bonds, doubling $k$ from 0.1 to 0.2 nm$^{-1}$ perpendicular to a bond and along a $\langle1\bar10\rangle$ direction raises the splitting as $k^{2.99}$, close to cubic. Setting $\rho=0.95$ for the bonds along one body diagonal makes that crystal polar, and the splitting becomes linear at small $k$.

\section*{A doped GaN layer}

\textbf{Q:} My contact layer has $10^{19}$ electrons per cm$^3$ and a mobility of 200 cm$^2$/Vs. Will I see the splitting as beats in the Shubnikov--de Haas oscillations?

\textbf{A:} Take the mass as $m=0.2\,m_0$ and $\alpha=0.6$ meV\,nm, both rough values for GaN. Then
\begin{equation}
k_F=(3\pi^2n)^{1/3}=0.667\ \text{nm}^{-1},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=84.6\ \text{meV},
\end{equation}
and the splitting at the equator $k_z=0$ is $2\times0.6\times0.667=0.80$ meV, about 1\% of $E_F$.

For a field $B$ along $c$, the extremal orbits lie on that equator. With $\kappa=m\alpha/\hbar^2$, the condition $\hbar^2k^2/2m\mp\alpha k=E_F$ becomes
\begin{equation}
k^2\mp2\kappa k-k_F^2=0,\qquad k_{\rm o,i}=\sqrt{k_F^2+\kappa^2}\pm\kappa ,
\end{equation}
so the outer and inner radii are 0.6681 and 0.6649 nm$^{-1}$. An orbit of area $\pi k^2$ oscillates in $1/B$ with frequency $F=\hbar k^2/2e$. The mean frequency is 146 T and the difference is
\begin{equation}
\Delta F=\frac{\hbar}{2e}\,(k_{\rm o}^2-k_{\rm i}^2)=\frac{2\hbar\kappa}{e}\sqrt{k_F^2+\kappa^2}=1.38\ \text{T}.
\end{equation}
It is tempting to add two such oscillations and expect an envelope $\cos(\pi\Delta F/B)$. That holds only when the splitting is much larger than the cyclotron energy $\hbar\omega_c=\hbar eB/m$, so that the spin follows each orbit. Near the first node the two energies are comparable, and we need the Landau levels. Leaving out the Zeeman energy, $H_1$ couples level $n-1$ of one spin to level $n$ of the other, which at $k_z=0$ gives
\begin{equation}
E_n^\pm=n\hbar\omega_c\pm\tfrac12\sqrt{(\hbar\omega_c)^2+8n\alpha^2eB/\hbar},\qquad n\ge1 .
\end{equation}
At the Fermi level $2neB/\hbar\approx k_F^2$, so the last term under the root is the squared splitting $(2\alpha k_F)^2$. Since $2\alpha k_F/\hbar\omega_c\approx\Delta F/B$, the two ladders are offset by $\hbar\omega_c\sqrt{1+(\Delta F/B)^2}$, and the fundamental oscillation has the envelope $\cos\bigl(\pi\sqrt{1+(\Delta F/B)^2}\bigr)$. The root is never below 1, so the highest-field node is where it equals $3/2$: $\Delta F/B=\sqrt5/2$, or $B=1.24$ T. The next node, at 0.60 T, is 124 oscillations away; at lower fields the spacing approaches $146/1.38\approx106$.

\textbf{Q:} That field is easy to reach.

\textbf{A:} The field is, but the electrons scatter too soon. The scattering time is $\tau=m\mu/e=23$ fs, so $\hbar/\tau=29$ meV, some 36 times the splitting. At the node, $\omega_c\tau=\mu B=0.02\times1.24=0.025$. If the quantum lifetime equals $\tau$, the Dingle factor is
\begin{equation}
e^{-\pi/\mu B}\approx10^{-55}.
\end{equation}
A shorter quantum lifetime would damp the signal further. Even $\mu B=1$ at this node would need $1/1.24=0.81$ m$^2$/Vs, or 8100 cm$^2$/Vs, at the same density. So this layer shows no beats, and their absence says nothing against the splitting. Cooling alone does not cure this. It lowers $k_BT$ from 26 meV at 300 K to 0.17 meV at 2 K, but the collision broadening stays unless the mobility rises too.

\textbf{Q:} Suppose a much cleaner sample did show a node. Could I read $\alpha$ from it?

\textbf{A:} Only after correcting for what Eq.~\eqref{eq:h1} omits. Multiplying it by $k_\parallel^2$ or $k_z^2$ preserves its symmetry, so cubic terms are allowed:
\begin{equation}
H_3=\gamma\,(bk_z^2-k_\parallel^2)\,(\sigma_xk_y-\sigma_yk_x).
\end{equation}
With rough values $\gamma=0.3$ meV\,nm$^3$ and $b=4$, and with $\alpha$ and $\gamma$ of equal sign, half the splitting at the equator falls from 0.40 to $0.40-0.09=0.31$ meV. That lowers $\Delta F$ and the node field by about 22\%. Away from the equator the cubic part first shrinks, vanishing where $k_\parallel=\sqrt b\,k_z=2k_z$, and then grows with the opposite sign: at $31^\circ$ from $c$ it reaches 0.12 meV against a linear 0.21 meV.

The Zeeman energy at 1.24 T, for $g=2$, is 0.14 meV. It acts on $\sigma_z$ and reduces the energy difference between the two coupled Landau levels, so the 1 under the root in the envelope becomes $(1-gm/2m_0)^2=0.64$. With the linear term alone, the highest node then moves to $\Delta F/B=\sqrt{2.25-0.64}=1.27$, or 1.09 T, 12\% lower.

The band itself matters less. If $E(1+E/E_g)=\hbar^2k^2/2m$ with $E_g=3.4$ eV, the mass at the Fermi level rises by $2E_F/E_g=5\%$. An assumed 10\% mass anisotropy at fixed density changes the equatorial radius by $1.1^{1/6}-1=1.6\%$.

Real layers also break the assumption of a field-free bulk. Band bending at a surface or interface normal to $c$ adds an electric field along $c$, which has the same symmetry as the polar axis and so contributes a term of the same form as Eq.~\eqref{eq:h1}. A coefficient measured in a thin layer or a heterostructure channel is then a sum, and symmetry alone cannot separate its parts.
